**Degenerate phonon velocities and conductivity in a polar rocksalt model**

The program tests that the slopes of phonon branches leaving a degenerate level along **n** are the eigenvalues of V_n, where V_α = e†(∂D/∂q_α)e/(2ω), D is the dynamical matrix, and e and ω are the level's eigenvectors and frequency. The conductivity is the sum of cτ Tr(V_αV_β)/(N³Ω) over levels, with mode heat capacity c, lifetime τ, mesh size N and cell volume Ω. It asserts that D and its derivative do not depend on the Ewald width, that the derivative agrees with finite differences, and that the long-wave optical frequencies have their analytic values. Slopes at selected points, and the conductivity on the N = 6 mesh, are asserted against finite differences of frequencies, which use no eigenvectors. Further assertions cover the losses in the worst, random and reused bases, the false κ_xy from paired eigenvalues, and the restriction of the error to ⟨111⟩ lines on the meshes used, N = 6, 10 and 14. When N is a multiple of 4, doublets at the zone-boundary points W contribute as well. The output shows that the largest loss from diagonal elements falls from 2.0% of κ at N = 6 to 0.40% at N = 14. Dropping the dipole part of the derivative raises κ by 21–22% on all three meshes.

## Numerical check

```python
# Result under test: at a degenerate phonon level the branch slopes along n are
# the eigenvalues of V_n, V_a = e^dagger (dD/dq_a) e / (2 omega), and
# kappa_ab = sum c tau Re Tr(V_a V_b) / (N^3 Omega).  Diagonal elements in an
# arbitrary basis lose part of kappa.  D holds springs and a dipole Ewald sum.
# Symbols: q wavevector, D dynamical matrix, omega frequency, c heat capacity,
# tau lifetime, Omega cell volume, eta Ewald width.  Hartree atomic units.
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import erfc

a_lat, charge, eps = 10.0, 1.0, 2.0
masses = np.array([40000.0, 60000.0])
A_long, B_trans, K_like = 0.016, -0.001, 0.002
temperature, tau_life = 300.0, 1.0e5
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
time_au = const.hbar / hartree
kT = const.k * temperature / hartree
to_SI = const.k / (bohr * time_au)      # kappa with k_B = 1 -> W/(m K)

cell = a_lat / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
recip = 2 * np.pi * np.linalg.inv(cell).T
omega_cell = abs(np.linalg.det(cell))
basis = np.array([[0, 0, 0], [a_lat / 2, 0, 0]])
Z = np.array([charge, -charge])
ints = np.array(list(itertools.product(range(-8, 9), repeat=3)))
R_all, G_all = ints @ cell, ints @ recip
root_mass = np.sqrt(np.repeat(masses, 3))
mass_matrix = np.outer(root_mass, root_mass)
unit_q = 2 * np.pi / a_lat


def block(i):
    return slice(3 * i, 3 * i + 3)


def neighbours(i, j, rmin, rmax):
    r = R_all + basis[j] - basis[i]
    d = np.linalg.norm(r, axis=1)
    keep = (d > rmin) & (d < rmax)
    return r[keep], d[keep]


def spring_table():
    table = []
    for i, j in itertools.product(range(2), repeat=2):
        dist = a_lat / np.sqrt(2) if i == j else a_lat / 2
        lon, tra = (K_like, 0.0) if i == j else (A_long, B_trans)
        r, d = neighbours(i, j, dist - 0.1, dist + 0.1)
        u = r / d[:, None]
        uu = u[:, :, None] * u[:, None, :]
        phi = -(lon * uu + tra * (np.eye(3) - uu))
        table.append((i, j, r, phi.reshape(-1, 9)))
    return table


def erfc_table(eta):
    table = []
    for i, j in itertools.product(range(2), repeat=2):
        r, d = neighbours(i, j, 0.1, 5.8 / eta)
        gauss = np.exp(-(eta * d)**2) / np.sqrt(np.pi)
        h1 = -erfc(eta * d) / d**2 - 2 * eta * gauss / d
        h2 = (2 * erfc(eta * d) / d**3 + 4 * eta * gauss / d**2
              + 4 * eta**3 * gauss)
        u = r / d[:, None]
        uu = u[:, :, None] * u[:, None, :]
        hess = ((h1 / d)[:, None, None] * np.eye(3)
                + (h2 - h1 / d)[:, None, None] * uu)
        table.append((i, j, r, (-Z[i] * Z[j] / eps * hess).reshape(-1, 9)))
    return table


def sum_real(table, q):
    F = np.zeros((6, 6), complex)
    dF = np.zeros((3, 6, 6), complex)
    for i, j, r, phi in table:
        ph = np.exp(1j * (r @ q))
        F[block(i), block(j)] = (ph @ phi).reshape(3, 3)
        dF[:, block(i), block(j)] = (
            (1j * r * ph[:, None]).T @ phi).reshape(3, 3, 3)
    return F, dF


def sum_dipole(q, eta, table, G, phases):
    F, dF = sum_real(table, q)
    K = G + q
    k2 = np.sum(K * K, axis=1)
    ok = k2 > 1e-12                     # drops only G = 0 at q = 0
    K, k2 = K[ok], k2[ok]
    g = np.exp(-k2 / (4 * eta**2)) / k2
    KK = (K[:, :, None] * K[:, None, :]).reshape(-1, 9)
    for (i, j), ph in phases.items():
        w = g * ph[ok] * 4 * np.pi * Z[i] * Z[j] / (eps * omega_cell)
        lin = w @ K
        coef = -w * (2 / k2 + 1 / (2 * eta**2))
        dS = ((K * coef[:, None]).T @ KK).reshape(3, 3, 3)
        for c in range(3):
            dS[c, c, :] += lin
            dS[c, :, c] += lin
        F[block(i), block(j)] += (w @ KK).reshape(3, 3)
        dF[:, block(i), block(j)] += dS
    return F, dF


def onsite(F0):
    S = np.zeros((6, 6), complex)
    for i in range(2):
        S[block(i), block(i)] = -(F0[block(i), block(i)]
                                  + F0[block(i), block(1 - i)])
    return S


springs = spring_table()


def make_model(eta):
    G = G_all[np.linalg.norm(G_all, axis=1) < 11.6 * eta + 1.2]
    phases = {(i, j): np.exp(-1j * (G @ (basis[j] - basis[i])))
              for i in range(2) for j in range(2)}
    ew = (eta, erfc_table(eta), G, phases)
    zero = np.zeros(3)
    self_term = onsite(sum_real(springs, zero)[0] + sum_dipole(zero, *ew)[0])
    return ew, self_term


def dynamical(q, model):
    """D, spring part of dD/dq, dipole part of dD/dq."""
    ew, self_term = model
    Fs, dFs = sum_real(springs, q)
    Fd, dFd = sum_dipole(q, *ew)
    return ((Fs + Fd + self_term) / mass_matrix,
            dFs / mass_matrix, dFd / mass_matrix)


def levels(w2, tol=1e-8):
    cuts = np.where(np.diff(w2) > tol * w2[-1])[0] + 1
    return np.split(np.arange(6), cuts)


def frequencies(q):
    w2 = np.linalg.eigvalsh(dynamical(q, model)[0])
    assert w2[0] > 0
    return np.sqrt(w2)


def slopes_fd(q, n, group, h=2e-5):
    """Central slopes from frequencies alone; order reverses at -h."""
    up, down = frequencies(q + h * n), frequencies(q - h * n)
    return (up[group] - down[group][::-1]) / (2 * h)


def heat(w):
    x = w / (2 * kT)
    return (x / np.sinh(x))**2


def mesh(N):
    for m in itertools.product(range(N), repeat=3):
        if any(m):
            f = np.array([k if 2 * k < N else k - N for k in m]) / N
            yield m, f @ recip


model = make_model(0.35)
other = make_model(0.45)

# Ewald width must not matter; analytic derivative against finite differences
q_gen = unit_q * np.array([0.31, 0.17, -0.23])
D1, s1, d1 = dynamical(q_gen, model)
D2, s2, d2 = dynamical(q_gen, other)
eta_err = max(np.abs(D1 - D2).max() / np.abs(D1).max(),
              np.abs(d1 - d2).max() / np.abs(d1).max())
assert eta_err < 1e-10
deriv_err = 0.0
for c in range(3):
    dq = 1e-4 * np.eye(3)[c]
    fd = (dynamical(q_gen + dq, model)[0]
          - dynamical(q_gen - dq, model)[0]) / 2e-4
    deriv_err = max(deriv_err, np.abs(fd - s1[c] - d1[c]).max()
                    / np.abs(s1 + d1).max())
assert deriv_err < 1e-6

# long-wave optical limits
mu = masses.prod() / masses.sum()
w_small = frequencies(np.array([1e-4, 0, 0]))
plasma = 4 * np.pi * charge**2 / (eps * omega_cell)
assert abs(mu * (w_small[5]**2 - w_small[4]**2) / plasma - 1) < 1e-5
assert abs(mu * w_small[4]**2
           / (2 * A_long + 4 * B_trans - plasma / 3) - 1) < 1e-5

# transverse doublet on a <111> line
q111 = 0.3 * unit_q * np.ones(3)
D, ds, dd = dynamical(q111, model)
w2, e = np.linalg.eigh(D)
pair = [g for g in levels(w2) if len(g) == 2][0]
w_pair = np.sqrt(w2[pair].mean())
ep = e[:, pair]
V = np.array([ep.conj().T @ (ds + dd)[c] @ ep for c in range(3)]) / (2 * w_pair)
n111 = np.ones(3) / np.sqrt(3)
n_gen = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
for n in (np.eye(3)[0], np.eye(3)[1], n111, n_gen):
    exact = np.linalg.eigvalsh(np.tensordot(n, V, 1))
    assert np.allclose(exact, slopes_fd(q111, n, pair), rtol=1e-4, atol=1e-8)
vx, Ux = np.linalg.eigh(V[0])
Vy_rot = Ux.conj().T @ V[1] @ Ux
comm = np.linalg.norm(V[0] @ V[1] - V[1] @ V[0])
comm_rel = comm / (np.linalg.norm(V[0]) * np.linalg.norm(V[1]))
assert comm_rel > 1e-3


# cell-periodic phase convention: same V inside the level, not between levels
def cell_phase(q):
    P = np.exp(1j * np.repeat(basis @ q, 3))
    return P[:, None] * dynamical(q, model)[0] * P.conj(), P


dq = np.array([1e-4, 0, 0])
dD_cell = (cell_phase(q111 + dq)[0] - cell_phase(q111 - dq)[0]) / 2e-4
e_cell = cell_phase(q111)[1][:, None] * e
full_cell = e_cell.conj().T @ dD_cell @ e_cell
full_here = e.conj().T @ (ds + dd)[0] @ e
scale = np.abs(full_here).max()
assert np.abs((full_cell - full_here)[np.ix_(pair, pair)]).max() < 1e-5 * scale
assert np.abs(full_cell - full_here).max() > 1e-2 * scale

# LO mode on a <100> line, spring and dipole parts of its velocity
q100 = unit_q * np.array([0.3, 0, 0])
D, ds, dd = dynamical(q100, model)
w2, e = np.linalg.eigh(D)
long_weight = np.abs(e[0])**2 + np.abs(e[3])**2
lo = max(k for k in range(6) if long_weight[k] > 0.99)
w_lo = np.sqrt(w2[lo])
v_spring, v_dip = [(e[:, lo].conj() @ x[0] @ e[:, lo]).real / (2 * w_lo)
                   for x in (ds, dd)]
v_lo_fd = slopes_fd(q100, np.eye(3)[0], np.array([lo]))[0]
assert abs(v_spring + v_dip - v_lo_fd) < 1e-4 * abs(v_lo_fd)

# average of sum V_ii^2 over random unitary bases
rng = np.random.default_rng(1)
H = rng.normal(size=(3, 3)) + 1j * rng.normal(size=(3, 3))
H = H + H.conj().T + np.eye(3)
X = rng.normal(size=(40000, 3, 3)) + 1j * rng.normal(size=(40000, 3, 3))
Q = np.linalg.qr(X)[0]
diag = np.sum(Q.conj() * (H @ Q), axis=1).real
sampled = np.mean(np.sum(diag**2, axis=1))
formula = (np.trace(H @ H).real + np.trace(H).real**2) / 4
assert abs(sampled / formula - 1) < 0.02


def conductivity(N):
    out = dict(full=np.zeros((3, 3)), worst=0.0, mean=0.0,
               solver=np.zeros(3), xbasis=np.zeros(3), paired_xy=0.0,
               no_dipole=0.0)
    bad_points, harmless = set(), 0
    inside, outside = 0.0, 1.0
    for m, q in mesh(N):
        D, ds, dd = dynamical(q, model)
        w2, e = np.linalg.eigh(D)
        assert w2[0] > 0
        gaps = np.diff(w2) / w2[-1]
        inside = max(inside, gaps[gaps < 1e-8].max(initial=0))
        outside = min(outside, gaps[gaps >= 1e-8].min())
        all_V = e.conj().T @ (ds + dd) @ e
        spring_x = e.conj().T @ ds[0] @ e
        for g in levels(w2):
            size = len(g)
            w = np.sqrt(w2[g].mean())
            sl = slice(g[0], g[-1] + 1)
            V = all_V[:, sl, sl] / (2 * w)
            weight = heat(w) * tau_life / (N**3 * omega_cell) * to_SI
            flat = V.reshape(3, -1)
            T2 = (flat @ flat.conj().T).real
            diag = np.diagonal(V, axis1=1, axis2=2).real
            T1 = diag.sum(axis=1)
            eig = np.linalg.eigvalsh(V)
            U = np.linalg.eigh(V[0])[1]
            dx = np.diagonal(U.conj().T @ V @ U, axis1=1, axis2=2).real
            out["full"] += weight * T2
            out["worst"] += weight * T1[0]**2 / size
            out["mean"] += weight * (T2[0, 0] + T1[0]**2) / (size + 1)
            out["solver"] += weight * np.sum(diag**2, axis=1)
            out["xbasis"] += weight * np.sum(dx**2, axis=1)
            out["paired_xy"] += weight * np.sum(eig[0] * eig[1])
            out["no_dipole"] += weight * np.sum(
                np.abs(spring_x[sl, sl] / (2 * w))**2)
            if size > 1:
                if np.max(np.diag(T2) - T1**2 / size) > 1e-13:
                    bad_points.add(m)
                else:
                    harmless += 1
    out.update(bad=bad_points, harmless=harmless,
               inside=inside, outside=outside)
    return out


results = {N: conductivity(N) for N in (6, 10, 14)}
delta = {}
for N, r in results.items():
    k = r["full"][0, 0]
    delta[N] = k - r["worst"]
    assert np.allclose(r["full"], k * np.eye(3), atol=1e-8 * k)
    assert r["inside"] < 1e-11 and r["outside"] > 1e-6
    # on these meshes (N not a multiple of 4) only <111> lines contribute,
    # at all of their points except L
    assert len(r["bad"]) == 4 * (N - 2)
    assert all(np.count_nonzero(m) == 1 or len(set(m)) == 1 for m in r["bad"])
    assert np.all(r["solver"] <= k * (1 + 1e-9))
    assert np.all(r["solver"] >= r["worst"] * (1 - 1e-9))
    assert abs(k - r["mean"] - 2 * delta[N] / 3) < 1e-6 * delta[N]
    assert abs(r["xbasis"][0] - k) < 1e-9 * k
    assert abs(k - r["xbasis"][1] - 0.75 * delta[N]) < 1e-5 * delta[N]
    assert abs(r["paired_xy"] - delta[N]) < 1e-5 * delta[N]
    assert abs(r["no_dipole"] / k - 1) > 1e-3
rel = {N: delta[N] / results[N]["full"][0, 0] for N in results}
power = np.log(rel[10] / rel[14]) / np.log(14 / 10)
assert 1.5 < power < 2.3


# kappa from frequencies only, no eigenvectors
def kappa_fd(N, n):
    total = 0.0
    for _, q in mesh(N):
        w = frequencies(q)
        for g in levels(w**2):
            total += heat(w[g].mean()) * np.sum(slopes_fd(q, n, g)**2)
    return total * tau_life / (N**3 * omega_cell) * to_SI


fd_x, fd_n = kappa_fd(6, np.eye(3)[0]), kappa_fd(6, n_gen)
k6 = results[6]["full"]
assert abs(fd_x / k6[0, 0] - 1) < 1e-4
assert abs(fd_n / (n_gen @ k6 @ n_gen) - 1) < 1e-4

print(f"lattice constant {a_lat:.1f} bohr, cell volume {omega_cell:.1f} bohr^3")
print(f"masses {masses[0]:.0f} and {masses[1]:.0f} m_e")
print(f"charge Z {charge:.1f} e, screening eps {eps:.1f}")
print(f"springs A {A_long}, B {B_trans}, like-ion K {K_like} Ha/bohr^2")
print(f"temperature {temperature:.0f} K, kT {kT:.4e} Ha")
print(f"lifetime {tau_life:.1e} a.u. = {tau_life*time_au*1e12:.3f} ps")
print(f"relative change of D, dD/dq with Ewald width: {eta_err:.1e}")
print(f"relative error of dD/dq against differences: {deriv_err:.1e}")
print(f"omega TO, LO near Gamma: {w_small[4]:.4e}, {w_small[5]:.4e} Ha")
print("Doublet at q = 0.3 (2pi/a)(1,1,1), velocities in 1e-4 a.u.:")
print(f"  omega {w_pair:.4e} Ha")
for name, n in (("x", np.eye(3)[0]), ("y", np.eye(3)[1]), ("111", n111)):
    ev = np.linalg.eigvalsh(np.tensordot(n, V, 1)) * 1e4
    fd = slopes_fd(q111, n, pair) * 1e4
    print(f"  along {name}: eigenvalues {ev[0]:.4f} {ev[1]:.4f};"
          f" differences {fd[0]:.4f} {fd[1]:.4f}")
yd = np.diag(Vy_rot).real * 1e4
print(f"  V_y in the V_x basis: diagonal {yd[0]:.4f} {yd[1]:.4f},"
      f" |off-diagonal| {abs(Vy_rot[0, 1])*1e4:.4f}")
print(f"  |[V_x,V_y]|/(|V_x||V_y|) = {comm_rel:.4f}")
print("LO mode at q = 0.3 (2pi/a)(1,0,0), velocity in 1e-4 a.u.:")
print(f"  omega {w_lo:.4e} Ha; spring part {v_spring*1e4:.4f},"
      f" dipole part {v_dip*1e4:.4f}")
print(f"  sum {(v_spring+v_dip)*1e4:.4f}, differences {v_lo_fd*1e4:.4f}")
print(f"Random bases, 3x3 test: sampled/formula = {sampled/formula:.4f}")
print("Conductivities in W/(m K):")
for N, r in results.items():
    k = r["full"][0, 0]
    print(f"N={N}: correct kappa_xx {k:.5f}; <111> points {len(r['bad'])},"
          f" harmless multiplets {r['harmless']}")
    print(f"  Delta {delta[N]:.5f} = {100*rel[N]:.3f} % of kappa")
    print(f"  random-basis mean {r['mean']:.5f}, worst basis {r['worst']:.5f}")
    s, xb = r["solver"], r["xbasis"]
    print(f"  solver basis xx yy zz: {s[0]:.5f} {s[1]:.5f} {s[2]:.5f}")
    print(f"  V_x basis reused xx yy zz: {xb[0]:.5f} {xb[1]:.5f} {xb[2]:.5f}")
    print(f"  false kappa_xy from paired eigenvalues {r['paired_xy']:.5f}")
    print(f"  dipole derivative dropped: kappa_xx {r['no_dipole']:.5f}"
          f" ({100*(r['no_dipole']/k-1):+.2f} %)")
print(f"N=6 from frequencies only: along x {fd_x:.5f}, (1,2,3) {fd_n:.5f}")
print(f"Delta/kappa falls as N^-p, p = {power:.2f} from N=10 to 14")
print(f"relative gaps in omega^2: inside levels <= "
      f"{max(r['inside'] for r in results.values()):.1e}, between >= "
      f"{min(r['outside'] for r in results.values()):.1e}")
print("all tests passed")
```

Printed output:

```
lattice constant 10.0 bohr, cell volume 250.0 bohr^3
masses 40000 and 60000 m_e
charge Z 1.0 e, screening eps 2.0
springs A 0.016, B -0.001, like-ion K 0.002 Ha/bohr^2
temperature 300 K, kT 9.5004e-04 Ha
lifetime 1.0e+05 a.u. = 2.419 ps
relative change of D, dD/dq with Ewald width: 4.8e-14
relative error of dD/dq against differences: 1.6e-07
omega TO, LO near Gamma: 9.0421e-04, 1.3656e-03 Ha
Doublet at q = 0.3 (2pi/a)(1,1,1), velocities in 1e-4 a.u.:
  omega 4.7610e-04 Ha
  along x: eigenvalues 3.6829 10.1135; differences 3.6829 10.1135
  along y: eigenvalues 3.6829 10.1135; differences 3.6829 10.1135
  along 111: eigenvalues 11.9481 11.9481; differences 11.9481 11.9481
  V_y in the V_x basis: diagonal 8.5059 5.2906, |off-diagonal| 2.7845
  |[V_x,V_y]|/(|V_x||V_y|) = 0.2186
LO mode at q = 0.3 (2pi/a)(1,0,0), velocity in 1e-4 a.u.:
  omega 1.3012e-03 Ha; spring part -7.0553, dipole part 0.6665
  sum -6.3887, differences -6.3887
Random bases, 3x3 test: sampled/formula = 1.0000
Conductivities in W/(m K):
N=6: correct kappa_xx 5.35642; <111> points 16, harmless multiplets 38
  Delta 0.10672 = 1.992 % of kappa
  random-basis mean 5.28527, worst basis 5.24969
  solver basis xx yy zz: 5.30088 5.29891 5.30933
  V_x basis reused xx yy zz: 5.35642 5.27637 5.27637
  false kappa_xy from paired eigenvalues 0.10672
  dipole derivative dropped: kappa_xx 6.55000 (+22.28 %)
N=10: correct kappa_xx 5.47260; <111> points 32, harmless multiplets 62
  Delta 0.04248 = 0.776 % of kappa
  random-basis mean 5.44427, worst basis 5.43011
  solver basis xx yy zz: 5.45133 5.44554 5.45719
  V_x basis reused xx yy zz: 5.47260 5.44073 5.44073
  false kappa_xy from paired eigenvalues 0.04248
  dipole derivative dropped: kappa_xx 6.64018 (+21.34 %)
N=14: correct kappa_xx 5.52908; <111> points 48, harmless multiplets 86
  Delta 0.02220 = 0.401 % of kappa
  random-basis mean 5.51429, worst basis 5.50689
  solver basis xx yy zz: 5.51860 5.51456 5.52080
  V_x basis reused xx yy zz: 5.52908 5.51244 5.51244
  false kappa_xy from paired eigenvalues 0.02220
  dipole derivative dropped: kappa_xx 6.67821 (+20.78 %)
N=6 from frequencies only: along x 5.35642, (1,2,3) 5.35642
Delta/kappa falls as N^-p, p = 1.96 from N=10 to 14
relative gaps in omega^2: inside levels <= 1.4e-15, between >= 8.6e-04
all tests passed
```
